Apparent barrier slope of a contact with pinned and unpinned patches

**Question**

A metal contacts a non-degenerate n-type semiconductor of electron affinity χ. On a fraction f of the area, with 0 < f < 1, the Fermi level is pinned: the electron barrier is φ_p whatever the metal work function W. The remaining area is unpinned and has the barrier φ_u = W − χ. All patches share one temperature T, one bias V and one isotropic emission mass m. They are wide enough to conduct independently, and electrons cross only over the barrier top. When W is varied, f, T, χ and φ_p are held fixed.

Barriers and kT are quoted in eV, and q is the elementary charge. For the numbers take χ = 4.05 eV, φ_p = 0.60 eV, f = 0.10 and T = 300 K, so kT = 25.85 meV. The work function runs from 4.50 to 4.90 eV.

**(a)** Derive the saturation current density of a single barrier φ ≫ kT, and its current at forward bias V.

**(b)** An experimenter assigns one barrier φ_J to the whole contact area. Find its slope S_J = dφ_J/dW and show how it changes as W increases.

**(c)** Find the crossover work function, the width of the crossover and the values of φ_J on either side. Evaluate them.

**(d)** What slope results from a straight line through the two end points of the sweep?

**(e)** The barrier is now taken from the temperature dependence of the saturation current. Does its slope behave in the same way?

**(f)** How do the results change for a hole contact, for imperfect transmission or a spread of barriers in the unpinned patches, and for incomplete pinning?

**(g)** How large must a pinned disc be to act independently? Judge the model for silicon with a thin high-k interlayer.

**Model answers**

**(a) One barrier**

Measure energy from the Fermi level. The current carried over the barrier by electrons moving along z is

J0 = q ∫ (2 d³p/h³) v_z F,

where F is the Fermi function and the factor 2 counts spin. Since v_z dp_z = dE_z, and the lateral momentum element is d²p = 2πm dE_l after integration over angle,

J0 = (4πqm/h³) ∫_φ^∞ dE_z ∫_0^∞ dE_l 1/{1 + exp[(E_z + E_l)/kT]}.

In this prefactor energies are in joules. For φ ≫ kT the 1 in the denominator is negligible. Each integral then gives a factor kT, and the lower limit gives exp(−φ/kT):

J0 = A* T² exp(−φ/kT), A* = 4πqmk²/h³.

Forward bias raises the semiconductor electrons by qV relative to the metal. Their barrier becomes φ − qV, while the reverse flow from the metal still sees φ. The net current is

J = J0 [exp(qV/kT) − 1].

Hence ln{J/[1 − exp(−qV/kT)]} = ln J0 + qV/kT, and a straight-line fit against V yields J0.

**(b) Patches in parallel**

Currents of parallel patches add in proportion to area:

J0 = A*T² [f exp(−φ_p/kT) + (1−f) exp(−φ_u/kT)].

The bias factor is common to both terms, so the current–voltage curve has the ideality factor of a single barrier, namely one. Its shape at one temperature does not reveal the mixture.

The experimenter uses the full area and the same A*, which defines

φ_J = −kT ln[J0/(A*T²)].

Because dφ_u/dW = 1 and dφ_p/dW = 0,

dJ0/dW = −(1/kT) A*T² (1−f) exp(−φ_u/kT).

The slope is therefore

S_J = −(kT/J0) dJ0/dW = (1−f) exp(−φ_u/kT) / [f exp(−φ_p/kT) + (1−f) exp(−φ_u/kT)] ≡ w.

The two minus signs cancel. The slope equals w, the share of the saturation current carried by the unpinned patches. Dividing numerator and denominator by the numerator gives

S_J = 1/{1 + [f/(1−f)] exp[(W − χ − φ_p)/kT]}.

Writing f/(1−f) as exp{−ln[(1−f)/f]} moves the area ratio into the exponent:

S_J = 1/{1 + exp[(W − W*)/kT]}, W* = χ + φ_p + kT ln[(1−f)/f].

This is a Fermi function of the work function. Its derivative,

dS_J/dW = −w(1−w)/kT,

is negative, so the slope falls monotonically from one, for W well below W*, to zero, for W well above it. At low W the unpinned patches have the lower barrier and carry the current. At high W their barrier has risen so far that the pinned patches carry it.

The plateau near one is accessible only if the barrier is still many kT high below the crossover. This requires W* − χ ≫ kT.

**(c) Crossover and plateaus**

At W* the two kinds of patch carry equal currents. Here

kT ln[(1−f)/f] = 25.85 meV × ln 9 = 56.8 meV,

W* = 4.05 + 0.60 + 0.0568 = 4.707 eV.

The barriers themselves are equal earlier, at W = 4.65 eV. There the current is shared in proportion to area, so S_J = 1 − f = 0.90. The value W* − χ = 0.657 eV is about 25 kT, which satisfies the condition in (b).

The slope equals 0.9 at W* − kT ln 9 and 0.1 at W* + kT ln 9. The crossover width is

2 kT ln 9 = 113.6 meV,

independent of f and φ_p. At W* the bracket in J0 is 2f exp(−φ_p/kT), hence

φ_J(W*) = φ_p − kT ln(2f) = 0.60 + 0.0416 = 0.642 eV.

On the two sides one term dominates:

W ≪ W*: φ_J → W − χ − kT ln(1−f), which is 2.7 meV above φ_u;

W ≫ W*: φ_J → φ_p − kT ln f = 0.60 + 0.0595 = 0.660 eV.

The upper plateau lies above the true pinned barrier because the current of one tenth of the area has been assigned to all of it.

At W = 4.70 eV the formula gives S_J = 1/[1 + exp(−6.8/25.85)] = 0.565. Current–voltage curves built from the full Fermi integral and fitted as in (a) give the same value, as the table in the numerical output shows.

**(d) A straight line through the end points**

The apparent barriers at 4.50 and 4.90 eV are 0.4527 and 0.6595 eV, so the line has slope

(0.6595 − 0.4527)/0.40 = 0.517.

This is the mean of S_J over the sweep. If the end points W1 and W2 lie on the two plateaus, the limits in (c) give

mean slope = (W* − W1)/(W2 − W1).

The number thus depends on the chosen range of metals. It could be read as uniform partial pinning with a slope near one half, although no patch has that property. Points inside the range distinguish the cases: uniform partial pinning gives a constant slope, while the patch model gives a bend about 0.11 eV wide.

**(e) The activation barrier**

Let β = 1/kT and define

φ_act = −d ln(J0/T²)/dβ.

With W, χ and φ_p independent of temperature, differentiation of the two exponentials gives a current-weighted mean:

φ_act = wφ_u + (1−w)φ_p = φ_p + wD, D = φ_u − φ_p.

Both w and D depend on W. Using dw/dW = −w(1−w)/kT and dD/dW = 1,

S_act = w − w(1−w)D/kT = w[1 − (1−w)x], x = D/kT.

The limits are again one and zero, because (1−w)x vanishes for x → −∞ and wx vanishes for x → +∞. The path between them is not monotonic. For negative x, S_act exceeds one when w|x| > 1, which holds far enough below the crossover. For positive x it is negative when (1−w)x > 1, which holds far enough above it.

In the example S_act reaches 1.014 at W = 4.597 eV and −0.374 at W = 4.740 eV. The negative slope arises because the share w falls by a larger fraction than the barrier difference D grows. The product wD then shrinks, and the weighted mean falls back towards φ_p.

The maximum of φ_act is at (1−w)x = 1. With r = f/(1−f) and w = 1/(1 + r eˣ), this condition reads

x r eˣ = 1 + r eˣ, or (x−1) exp(x−1) = 1/(er).

Its solution is x − 1 = L[(1−f)/(ef)], where e is the base of natural logarithms and L is the principal Lambert function, defined by L(y) exp[L(y)] = y. At this point 1/w = 1 + r eˣ = x r eˣ, so wx = 1/(r eˣ) = x − 1. Therefore

φ_act,max = φ_p + kT L[(1−f)/(ef)] = 0.60 + 0.0285 = 0.6285 eV.

Unlike φ_J, the activation barrier tends to φ_p itself at high W: the area factor changes the prefactor of J0 but not its activation energy. This relies on φ_p being independent of temperature. In silicon T|dE_g/dT| is about 3 kT at 300 K. If φ_p followed the gap, φ_act at 4.90 eV would be 0.68 eV and the extremes of S_act would be 1.17 and −0.05.

**(f) Other contacts**

*Holes.* In a p-type contact with gap E_g, the unpinned hole barrier is χ + E_g − W and the pinned one is E_g − φ_p. The first now falls as W rises. The argument of (b) gives

S_hole = −1/{1 + [f/(1−f)] exp[(χ + φ_p − W)/kT]}.

The slope runs from zero to minus one, with the pinned regime at low W. For E_g = 1.12 eV the computed slopes are −0.0006 at W = 4.40 eV and −1.0000 at 4.90 eV. The order "one, then zero" belongs to electron contacts. The value at 4.90 eV is formal: the hole barrier is then only 0.27 eV, the band bending at a doping of 10¹⁶ cm⁻³ is 2 to 4 kT, and the contact is nearly ohmic.

*Transmission.* If an interlayer passes a fraction τ of the electrons in the unpinned patches, 1−f is replaced by τ(1−f) in J0. The crossover moves by kT ln τ, which is −59.5 meV for τ = 0.1, and its shape is unchanged.

*Spread of barriers.* Let φ_u have a Gaussian spread σ that does not depend on W. Completing the square in the average gives

⟨exp(−δ/kT)⟩ = exp[σ²/(2k²T²)],

where δ is the deviation from the mean barrier. Low-barrier regions carry extra current, so the unpinned patches dominate up to a higher W. The shift is +σ²/(2kT), or 48.4 meV for σ = 50 meV.

*Incomplete pinning.* If φ_p itself rises with slope S_p, differentiating both exponentials gives

S_J = w + (1−w)S_p.

The limit at high W is then S_p rather than zero. With S_p = 0.05, and φ_p = 0.60 eV retained at W = 4.65 eV, the slope at 4.90 eV is 0.051.

**(g) Independence and the silicon case**

Consider a pinned disc of radius R whose surroundings have a barrier higher by Δ = φ_u − φ_p. Let the surroundings have band bending V_b (in eV) and depletion width d. Holding the depletion charge fixed, add to the depletion parabola the solution of Laplace's equation that equals −Δ on the disc and zero on the rest of the surface. On the axis at depth z the Poisson surface integral is

−Δ ∫_0^R z r dr/(r² + z²)^(3/2) = −Δ[1 − z/√(z² + R²)].

The band edge, measured from its bulk value, is

U(z) = V_b(1 − z/d)² − Δ[1 − z/√(z² + R²)],

and its surface gradient is U′(0) = −2V_b/d + Δ/R. If this is positive, the barrier top lies inside the semiconductor and the disc is pinched off. That happens for

R < R_c = Δd/(2V_b).

Take a doping of 10¹⁶ cm⁻³. At W = 4.90 eV, Δ = 0.25 eV, d = 288 nm and V_b = 0.643 eV, so R_c is about 56 nm. A disc of 5 µm radius is safely larger. Its edge is nearly straight on the scale of R_c. At a distance s inside a straight edge the surface integral gives −Δ[1/2 + (1/π) arctan(s/z)], whose gradient at the surface is Δ/(πs). This exceeds 2V_b/d for s < R_c/π, about 18 nm, so the pinched strip covers a fraction 2R_c/(πR), about 0.7%, of the disc. Under so wide a disc the depletion charge is not really fixed: the surface field is the weaker one of the pinned barrier, and a self-consistent solution widens the strip to about 21 nm, or 0.8% of the disc. A disc of 20 nm radius has an axial barrier of 0.69 eV instead of 0.60 eV, and that barrier rises with W at a slope of 0.65. A pinned surface therefore does not guarantee a pinned barrier.

The parameters are rough values for n-type silicon with a nanometre-thick high-k interlayer, absent from a tenth of the area. The 5 µm discs are a modelling choice, far larger than the film thickness. If the gaps are nanometre-scale pinholes, independence is the assumption that fails, and more strongly than for the 20 nm disc. In the same fixed-charge model, a square array of discs at f = 0.1 with radii from 5 to 1 nm has axial barriers of 0.77 to 0.81 eV and slopes of 0.81 to 0.88 at W = 4.90 eV, approaching the area mean of 0.825 eV and slope 1 − f = 0.9.

For wide patches the largest correction is the film itself, which electrons in the unpinned area must tunnel through. For a 1 nm film with a conduction-band offset of 1.4 to 1.5 eV and a tunnelling mass of 0.15 to 0.3 free-electron masses, as is typical of HfO₂ or ZrO₂, the WKB transmission is τ ≈ 10⁻² to 10⁻³. By (f) the crossover then moves down by 120 to 180 meV, to 4.53–4.59 eV, and the slope at 4.50 eV is 0.75 to 0.97. WKB omits the matching prefactor; a rectangular barrier taken relative to the bare contact transmits two to three times more, which raises these slopes to about 0.90 to 0.98. For τ = 10⁻² and 10⁻³ the end-point slope of (d) falls to 0.22 and 0.09, and S_act overshoots to 1.41 and 1.87 while its undershoot shrinks to −0.012 and −0.001. The value W* = 4.707 eV needs a film with almost no offset: an offset of 0.1 eV already shifts it by about −30 meV. The remaining corrections, quoted for τ = 1, are smaller:

- Image-force lowering is 21 meV at the crossover and removes 0.019 from the slope at 4.50 eV, for an image in bare metal; with a 1 nm film of relative permittivity 30 in between, the values are 20 meV and 0.017. The pinned barrier is lowered by about 21 meV as well, so the crossover barely moves.
- Tunnelling through a sharp barrier top, with a tunnelling mass of 0.26 and no image force, would lower the unpinned barrier by 8.2 meV at 4.50 eV and 10.3 meV at W*. This does not add to the image lowering, because the image force removes the thin tip: on the rounded barrier tunnelling contributes only 1 to 4 meV. With both effects the lower plateau lies at 0.975 to 0.98.
- A drift velocity limited to about 10⁷ cm/s raises the apparent barrier by about 5 meV for an emission mass of 0.93 (A* ≈ 112 A cm⁻² K⁻²), and by about 10 meV for the six-valley value of silicon, A* ≈ 250 A cm⁻² K⁻².
- The depletion charge drops about 2 mV across a 1 nm film of relative permittivity 30 at W = 4.90 eV.

Interface charge that responds to W in the "unpinned" patches has been left out. If it reduced their slope to S_u, the chain rule would replace w by wS_u, and the lower plateau would be S_u instead of one. The share w would also change more slowly with W: the crossover width becomes 2kT ln 9/(S_u − S_p), which is 227 meV for S_u = 0.5 and S_p = 0, and 494 meV for S_u = 0.5 and S_p = 0.27. Real silicon contacts are neither fully pinned nor fully unpinned, so for S_J at 300 K the 0.11 eV bend is the sharpest case. The activation slope falls faster, from 0.9 to 0.1 within 50 meV in the example.

Calculated quantities

```
Electron affinity 4.05 eV, gap 1.12 eV
Pinned barrier 0.60 eV, pinned fraction 0.10
T = 300 K, kT = 25.85 meV
Emission mass 0.93 m_e, A* = 111.8 A/cm2/K2
Doping 1.0e+16 cm^-3, Nc = Nv = 3.0e+19 cm^-3
Crossover work function 4.7068 eV
Crossover minus (chi + phi_p) 56.8 meV
Slope 0.9 to 0.1 width 113.6 meV
Apparent barrier at crossover 0.6416 eV
Offset above W-chi at W=4.50 eV: 2.72 meV
Apparent barrier at W=4.90 eV: 0.6595 eV
End-to-end slope, 4.50 to 4.90 eV: 0.517
W(eV)  phi_J(eV)  S_J     phi_act(eV)  S_act
4.50   0.4527     0.9997  0.4501       1.0016
4.60   0.5523     0.9842  0.5508       1.0143
4.65   0.6000     0.9000  0.6000       0.8999
4.70   0.6380     0.5654  0.6283       0.0902
4.75   0.6551     0.1583  0.6158       -0.3571
4.80   0.6588     0.0265  0.6040       -0.1231
4.90   0.6595     0.0006  0.6001       -0.0049
Largest S_act 1.014 at W = 4.597 eV
Smallest S_act -0.374 at W = 4.740 eV
Peak activation barrier 0.6285 eV
Hole-contact slope at W=4.40 eV: -0.0006
Hole-contact slope at W=4.90 eV: -1.0000
Crossover shift, transmission 0.1: -59.5 meV
Crossover shift, spread 50 meV: 48.4 meV
Slope at 4.90 eV if pinned slope is 0.05: 0.0509
Crossover at 400 K: 4.7257 eV
Image-force lowering at crossover 21.4 meV
Slope lost to image force at W=4.50 eV: 0.0189
Tunnelling mass 0.26 m_e, E00 = 1.06 meV
Tunnel lowering, unpinned, W=4.50 eV: 8.20 meV
Tunnel lowering, unpinned, crossover: 10.27 meV
Depletion width, unpinned, W=4.90 eV: 288 nm
Band bending, unpinned, W=4.90 eV: 0.643 eV
Pinch-off radius at W=4.90 eV: 56.1 nm
Pinned disc radius 5 um
Pinched edge fraction of disc 0.71 %
Axis barrier of 20 nm disc, W=4.90 eV: 0.691 eV
Slope of that axis barrier with W: 0.650
Saturation current at W=4.50 eV: 0.250 A/cm2
Series drop, 5 um layer, 0.08 V bias: 1.37 mV
Emission velocity 2.09e+06 cm/s, drift limit 1e+07 cm/s
Barrier shift from drift limit 4.9 meV
Drop in 1 nm film, kappa 30: 1.74 mV
Surface holes over doping at W=4.90 eV: 0.087
```
